Large-Z expansion of atomic Hartree-Fock energies and the Z^(5/3) exchange term

A spin-unrestricted Hartree-Fock (HF) calculation of molybdenum, Z = 42, gives −3975.553 Ha. The Thomas-Fermi (TF) energy −0.7687 Z^(7/3) overshoots this by 18.57 % of the HF value. Adding Z²/2 leaves it 3.62 % short, and adding −0.2699 Z^(5/3) leaves it 0.173 % short. None of the three coefficients was adjusted to molybdenum. The third term is −136.968 Ha, yet Dirac exchange on the TF density supplies −112.065 Ha of it. Both the exchange part and the remaining −24.903 Ha need a derivation.

Hartree atomic units are used. The atom is neutral, the nucleus is a point, and the dynamics is nonrelativistic. The result is

E ≈ −c0 Z^(7/3) + Z²/2 − (cx + ck) Z^(5/3),  ck = (2/9) cx.

The three coefficients are derived constants, and a fit to atoms is a check on them. Sections 1 and 2 are exact within their models. Sections 3 to 6 are semiclassical estimates supported by numerical tests, not proofs.

**1. Leading order: the Thomas-Fermi atom**

Fill phase space with 2 d³r d³k/(2π)³ states, the 2 counting spin, up to a local momentum p(r). Integrating 1 and k²/2 over the sphere k < p gives

n = p³/(3π²),  t = p⁵/(10π²) = (3/10) n p².

The energy is T + Vne + U with T = ∫t, Vne = −Z∫n/r and U = ½∬n n′/|r − r′|. Since dt/dn = p²/2, stationarity at fixed electron number reads

p²/2 = μ + V,  V = Z/r − ∫n′/|r − r′|.

For the neutral atom μ = 0. A positive μ leaves a finite density at infinity. A negative μ ends the density at a radius where V = −μ > 0, while neutrality makes V vanish there. Write V = Zφ(x)/r with r = bx. Poisson's equation ∇²V = 4πn for r > 0 becomes

Zφ″/(b² r) = (4/(3π)) (2Zφ/r)^(3/2),

φ″ = b^(3/2) [2^(7/2) Z^(1/2)/(3π)] φ^(3/2)/√x.

The prefactor is one for b = b0 Z^(−1/3), b0 = ½(3π/4)^(2/3) = 0.885341 bohr. Then

φ″ = φ^(3/2)/√x,  φ(0) = 1,  φ(∞) = 0.

The tail is 144/x³, because 12·144 = 144^(3/2). Integration inward from the tail and shooting outward from the origin agree on B = −φ′(0) = 1.588071.

Poisson's equation also gives 4πr² n dr = Z x φ″ dx, so the electron number is Z[xφ′ − φ] between 0 and ∞, which is Z. In units of Z²/b, with I = ∫φφ″ dx,

Vne = −∫φ″ dx = −B,

T = (3/5)∫nV = (3/5) I,

U = ½∫n (Z/r − V) = ½(B − I).

Let J = ∫φ′² dx. One integration by parts gives I = [φφ′] − J = B − J. A second route uses I = ∫φ^(5/2) x^(−1/2) dx and integrates x^(−1/2):

I = −5∫x^(1/2) φ^(3/2) φ′ dx = −5∫x φ″φ′ dx = −5([xφ′²/2] − J/2) = 5J/2.

The boundary terms vanish at both ends. Hence J = 2B/7 and I = 5B/7, so T = 3B/7, Vne = −B, U = B/7, and

E_TF = −(3/7) B Z²/b = −c0 Z^(7/3),  c0 = 3 × 1.588071/(7 × 0.885341) = 0.768745.

Direct quadrature of the three functionals confirms T : Vne : U = 3 : −7 : 1. Two scales follow. In the bulk r ~ Z^(−1/3) and p ~ (Z/r)^(1/2) ~ Z^(2/3), so the wavelength is smaller than the atom by Z^(−1/3), the expansion parameter.

**2. Exchange in the uniform gas**

For a determinant with spin density matrices γσ,

Ex = −½ Σσ ∬ |γσ(r, r′)|²/|r − r′|.

In the unpolarized gas, with s = |r − r′|, y = ps and k = pu,

γσ(s) = ∫ d³k/(2π)³ e^(ik·s) = (p³/(2π²)) ∫₀¹ u² sin(uy)/(uy) du.

Since ∫₀¹ u sin(uy) du = (sin y − y cos y)/y² = j1(y) and p³/(6π²) = n/2,

γσ(s) = (n/2) · 3 j1(y)/y.

The energy per volume, with two spins and d³s = 4πs² ds, is

e_x = −½ · 2 · (n²/4) · 9 · 4π ∫ (j1²/y²) s ds = −(9π n²/p²) ∫₀^∞ j1²/y dy.

The derivative rules j0′ = −j1 and j1′ = j0 − 2j1/y give

d(j0² + j1²)/dy = −2j0 j1 + 2j1 j0 − 4j1²/y = −4j1²/y.

Since j0² + j1² falls from 1 to 0, the integral is 1/4. With n/p² = p/(3π²),

e_x/n = −(9π/4) p/(3π²) = −3p/(4π).

At p = 1.3 bohr⁻¹ this is −0.310352 Ha per electron, which quadrature reproduces. Applied locally, with p = (3π²n)^(1/3), it is Dirac exchange:

Ex = −(3/(4π)) ∫n p = −(3/4)(3/π)^(1/3) ∫n^(4/3).

**3. Why the TF density is enough**

Three errors have to be of lower order than Z^(5/3).

The first is nonuniformity. The exchange hole has size 1/p ~ Z^(−2/3), against a density scale Z^(−1/3). A term linear in ∇n is not a scalar, so the first gradient correction to the energy density has the dimensional form |∇n|²/n^(4/3), smaller by Z^(−2/3), which is order Z. Near the nucleus n ∝ (Z/r)^(3/2) makes that integrand proportional to Z dr/r, so a logarithm from the range 1/Z < r < Z^(−1/3) can multiply it.

The second is the core r < 1/Z, where TF fails. It holds a number of electrons of order one at separations 1/Z, so its exchange energy is of order Z.

The third is relaxation. Scale exchange by λ, so that E(λ) is the minimum over determinants of A + λEx, where A is the rest of the energy. Stationarity gives dE/dλ = Ex. A minimum of functions linear in λ is concave, so E″ ≤ 0. To size E″, note that the exchange potential is δv = de_x/dn = −p/π, and that the unscreened TF response is |δn| = (p/π²)|δv|, from dn/dV = p/π². Then

∫δn δv ~ p³ × volume ~ Z² · Z^(−1) = Z.

Finite differences of the HF energy at λ = 1 ± 0.1 give dE/dλ = −12.108 Ha for Ne and −179.097 Ha for Xe, equal to the computed exchange energies. They give E″/Z = −0.107 and −0.077 Ha, and E″/Ex falls from 0.088 to 0.023. At order Z^(5/3), therefore, E_HF = E(0) + Ex[n_TF], where E(0) is the Hartree energy with self-interaction included.

**4. The exchange coefficient**

With n = p³/(3π²) and p² = 2Zφ/r,

Ex = −(1/(4π³)) ∫p⁴ d³r = −(1/(4π³)) · 4Z² · 4π ∫φ² dr = −(4/π²) Z² b M2,

where M2 = ∫₀^∞ φ² dx = 0.615435. The factor r² of the volume element has cancelled the 1/r² of p⁴. The integrand is 1 at the nucleus and falls as x^(−6). The core, x ~ Z^(−2/3), therefore carries a fraction Z^(−2/3) of the integral, in accord with the order-Z estimate above. Inserting b,

Ex = −cx Z^(5/3),  cx = 4 × 0.885341 × 0.615435/π² = 0.220827.

Evaluating the Dirac functional on the TF density by quadrature gives the same number at Z = 10 and Z = 100.

**5. Corrections to the Hartree energy: the Scott term**

Let W = −Z/r + v be a trial one-electron potential energy with levels ε, let Ω = Σ(ε − μ) run over ε < μ, and define

F[v, μ] = Ω + μN − (1/(8π)) ∫|∇v|².

First-order perturbation theory gives δΩ = ∫n δv, and the last term varies by +(1/(4π))∫∇²v δv. Thus F is stationary when ∇²v = −4πn. It is stationary in μ when the number of occupied levels is N. At that point integration by parts makes the last term equal to −½∫nv = −U, and F = Σε − U, the Hartree energy. If Ω = Ω0 + Ω1, with Ω0 the phase-space value, stationarity shifts F by Ω1 evaluated in the unchanged TF potential at μ = 0. The second-order remainder is estimated as order Z, by the arguments of section 3. The phase-space value is

Ω0 = (1/π²)∫d³r ∫₀^p k² (k² − p²)/2 dk = −(1/(15π²)) ∫p⁵ = −(2/3) T.

Near the nucleus φ ≈ 1 − Bx, so W ≈ −Z/r + ZB/b. This is a Coulomb problem with μ = −ZB/b. Writing μ = −Z²/(2ν²) gives ν² = Zb/(2B), so ν ~ Z^(1/3). Take the pure Coulomb problem. With R = 2ν²/Z, p² = 2Z(1/r − 1/R) and r = Ru,

Ω0 = −(4/(15π)) (2Z)^(5/2) R^(1/2) ∫₀¹ u^(−1/2)(1 − u)^(5/2) du.

The integral is Γ(1/2)Γ(7/2)/Γ(4) = 5π/16, and (2Z)^(5/2) R^(1/2) = 8Z²ν, so Ω0 = −(2ν/3) Z². The exact sum has 2k² states at −Z²/(2k²) for k up to K = ⌊ν⌋:

Ω/Z² = Σ(−1 + k²/ν²) = −K + K(K + 1)(2K + 1)/(6ν²).

Set M = K + ½ = ν + δ, with −½ < δ ≤ ½. Then K(K + 1)(2K + 1) = 2M(M² − ¼), and expanding M³,

Ω/Z² = −ν − δ + ½ + ν/3 + δ + δ²/ν − 1/(12ν) + (δ³ − δ/4)/(3ν²),

Ω/Z² = −2ν/3 + ½ + (δ² − 1/12)/ν + O(ν^(−2)).

The first term is Ω0. The second, +Z²/2, is the Scott term. It does not depend on ν, which indicates that it comes from the strongly bound levels and survives screening. It is positive: the phase-space count overbinds the core. The third term has the order Z²/ν ~ Z^(5/3), but δ² averages to 1/12 over one period of ν. Explicit sums for ν between 20 and 21 give a mean remainder 0.500000 and a largest deviation 0.00833, which is (1/4 − 1/12)/20 and is reached at ν = 20. The bare Coulomb potential thus has no smooth Z^(5/3) term.

**6. The Schwinger term**

The smooth correction in the bulk follows from the gradient expansion of Tr e^(−βH), H = −½∇² + W. Write e^(−βH) e^(ik·r) = e^(ik·r) e^(−β(k²/2 + W)) w. Since e^(−ik·r) H e^(ik·r) = k²/2 + W − ik·∇ − ½∇², the Bloch equation ∂/∂β = −H becomes

∂w/∂β = e^(βW) (ik·∇ + ½∇²)(e^(−βW) w),  w = 1 at β = 0.

Order w = 1 + w1 + w2 by the number of gradients. At first order ∂w1/∂β = −iβ k·∇W, so w1 = −(iβ²/2) k·∇W. At second order

∂w2/∂β = ik·∇w1 − iβ(k·∇W) w1 + ½(β²|∇W|² − β∇²W),

w2 = (β³/6)(k·∇)²W − (β⁴/8)(k·∇W)² + (β³/6)|∇W|² − (β²/4)∇²W.

The trace is ∫d³r d³k/(2π)³ of e^(−β(k²/2 + W)) w. The Gaussian average removes w1, which is odd in k, and ⟨k_i k_j⟩ = δ_ij/β turns w2 into

(1/6 − 1/4) β²∇²W + (1/6 − 1/8) β³|∇W|² = −(β²/12)∇²W + (β³/24)|∇W|².

Because ∇e^(−βW) = −β e^(−βW)∇W, integration by parts gives ∫e^(−βW)|∇W|² = (1/β)∫e^(−βW)∇²W for a smooth confining W. Hence

Tr e^(−βH) = (2πβ)^(−3/2) ∫e^(−βW) (1 − β²∇²W/24).

The one-dimensional form was tested on W = x⁴/4 at β = 0.1 Ha⁻¹. The relative correction to the classical trace is −2.666 × 10⁻³ by diagonalization and −2.672 × 10⁻³ by the formula.

Each level contributes −(μ − ε) to Ω for μ > ε, and the Laplace transform of that in μ is −e^(−βε)/β². The transform of Ω is therefore −2 Tr e^(−βH)/β², with 2 for spin, and the gradient part is

+2 (2π)^(−3/2) (1/24) ∫∇²W β^(−3/2) e^(−βW).

The inverse transform of β^(−3/2) e^(−βW) is (μ − W)^(1/2)/Γ(3/2) = (2/√π) p/√2. With (2π)^(3/2) √π = 2√2 π²,

Ω2 = [2√2/(24 · 2√2 π²)] ∫p∇²W = (1/(24π²)) ∫p∇²W.

In the atom ∇²W = 4πZ δ(r) − 4πn. The delta term meets a divergent p, and the gradient expansion fails there. The same singularity is the whole of ∇²W in the Coulomb problem, where the exact sum replaced it by Z²/2 and no smooth Z^(5/3) term. Assigning it to section 5 is the heuristic step of this derivation. The electronic term gives

Ω2 = −(1/(6π)) ∫n p = [(1/6)/(3/4)] Ex = (2/9) Ex.

So ck = (2/9) × 0.220827 = 0.049073 and cx + ck = (11/9) cx = 0.269900. Exchange is 9/11 of the Z^(5/3) term.

The heuristic steps can be tested together. The sum of all negative levels in the fixed TF potential should be −(2/3) c0 Z^(7/3) + Z²/2 − ck Z^(5/3). Diagonalization gives −4.6298904 × 10⁶ Ha at Z = 1000. With the first two terms subtracted, the extracted ck is 0.04923, 0.04961 and 0.04996 at Z = 1000, 3000 and 10000. With ck fixed, the Scott coefficient is 0.49998, 0.49996 and 0.49996. These values differ from 0.04907 by at most 0.001, whereas the Coulomb oscillation (δ² − 1/12)/ν, with ν = 0.528 Z^(1/3), would move ck by up to about 0.3, so that oscillation is not visible in the screened potential. The apparent growth of the deviation across the three points is an accident of sampling. The three values do not change when the grid is changed, and at other Z the extracted ck falls on either side of 0.04907, for example 0.0510 at Z = 500, 0.0476 at Z = 2000 and 0.0459 at Z = 7000. A much weaker oscillation in Z remains. Over thirty values of Z spaced geometrically from 300 to 10000, a single extracted ck deviates by up to 10 % (up to 7 % for Z above 500), while their mean, 0.0494, lies within 1 % of 0.04907.

**7. Hartree-Fock data**

For filled spin-subshells the density is spherical and HF reduces to radial equations. Expanding 1/|r − r′| in multipoles and summing over the magnetic quantum numbers of shell l′ gives the exchange kernel for angular momentum l and a given spin,

K_l(r, r′) = Σ over l′, k of (2l′ + 1) c(l, k, l′) D_l′(r, r′) r<^k / r>^(k+1),

where c = ½∫P_l P_k P_l′ over [−1, 1] is the squared 3j symbol with zero projections and D_l′ = ΣP_nl′(r)P_nl′(r′) sums the occupied radial functions. The equations were solved on a finite-element grid for fifteen closed-shell atoms from Ne to Og, in their standard subshell configurations, which were imposed and not optimized. The kernel matches Gaussian integrals for s, p, d and f shells (−8.65181698 Ha both ways). Ne gives −128.547098 Ha against −128.547086 Ha in a 22s14p Gaussian basis, and |E/T + 1| is at most 2.4 × 10⁻⁸.

Relative to the HF energy, the three-term law errs by at most 0.601 % (Mg), by less than 0.18 % for Z ≥ 36, and by 0.040 % for Og. The residual (E − law)/Z^(4/3) lies between −0.057 Ha (Ar) and +0.013 Ha (Yb). It is negative for thirteen atoms and positive for Zn and Yb, which close a 3d and a 4f shell. The power 4/3 is a normalization here, not a derived law. Z^(−1/3) runs from 0.46 to 0.20 over the sample, too narrow a range to tell Z^(4/3) from Z.

**8. What the fits recover**

All fits are unweighted least squares. The quoted standard errors treat the shell scatter as random noise, which it is not, so they indicate sensitivity and are not confidence limits.

A free fit of E/Z^(7/3) to a quadratic in Z^(−1/3) gives

−0.766 ± 0.004,  +0.49 ± 0.02,  −0.27 ± 0.03,

each within one standard error of the derived constants. The central value of the last coefficient is not stable: the ten atoms with Z ≥ 36 give −0.772 ± 0.007, +0.53 ± 0.05 and −0.36 ± 0.10.

Fixing the first two terms sharpens the third. A single constant gives c = 0.2800 ± 0.0017 Ha, six standard errors above 0.2699, because the mostly negative residual is absorbed into c. Adding a term −dZ, an empirical stand-in for the lower orders of section 3, gives c = 0.275 ± 0.003 Ha and d = 0.06 ± 0.03 Ha. The value depends on the stand-in: Z ln Z in place of Z gives 0.269 ± 0.006 Ha, and Z^(4/3) gives 0.268 ± 0.006 Ha. All three lie within 0.005 of 0.2699 and at least 0.047 from 0.2208, so with one lower-order term at a time the data reject exchange as the whole of the third term. Two such terms together weaken this: Z with Z ln Z gives 0.260 ± 0.015 Ha, and Z with Z^(4/3) gives 0.249 ± 0.030 Ha, which no longer separates 0.2699 from 0.2208.

Exchange can be fitted alone, as −aZ^(5/3) − dZ. The HF exchange energies give a = 0.2215 ± 0.0012 Ha and d = 0.170 ± 0.011 Ha. Dirac exchange on the HF densities gives a = 0.2173 ± 0.0015 Ha, 2.4 standard errors below cx, with d = 0.076 ± 0.013 Ha. These values depend on the stand-in far more than the standard errors suggest: for HF exchange, Z ln Z in place of Z gives a = 0.208 ± 0.003 Ha, Z^(4/3) gives 0.204 ± 0.003 Ha, and Z with Z ln Z gives 0.228 ± 0.006 Ha, so the data fix a only to within about 0.02 Ha of cx. The difference between Dirac and HF exchange per electron grows from 0.108 Ha (Ne) to 0.177 Ha (Og), so it is not simply proportional to Z over this range. The ratio of HF exchange to Dirac exchange on the same density falls monotonically along the noble-gas atoms, 1.0974, 1.0833, 1.0590, 1.0500, 1.0389, 1.0335, consistent with the approach to 1 that the locality argument requires.

**9. Molybdenum**

The configuration is [Kr]4d⁵5s¹ with all six open-shell spins parallel. Every spin-subshell is full or empty, so the radial equations apply with separate orbitals for each spin. Mo entered none of the fits. With Z^(7/3) = 6131.711 and Z^(5/3) = 507.476,

TF: −0.768745 × 6131.711 = −4713.72 Ha,

Scott: 42²/2 = +882.00 Ha,

exchange: −0.220827 × 507.476 = −112.06 Ha = −3049 eV,

Schwinger: −0.049073 × 507.476 = −24.90 Ha,

sum, with unrounded coefficients: −4713.723 + 882.000 − 112.065 − 24.903 = −3968.691 Ha = −107994 eV.

The HF energy is −3975.553 Ha = −108180 eV, so E − law = −6.86 Ha, which is 0.173 % of the HF energy and −0.047 Ha in units of Z^(4/3). The HF exchange energy is −119.92 Ha = −3263 eV, and spin-resolved Dirac exchange on the HF density is −113.65 Ha. The leading term −112.06 Ha misses the former by −7.86 Ha, or −0.187 Ha per electron, close to the fitted d = 0.170 Ha.

The exchange shortfall, −7.86 Ha, is similar to the total residual, −6.86 Ha. It is a conjecture that order-Z exchange accounts for most of the residual. Part of the difference has a known sign. To second order in λ, E(0) = E(1) − E′ + ½E″, so E(1) − E(0) = Ex − ½E″ with Ex taken at λ = 1, and −½E″ is positive, about 0.04Z Ha for Xe. The conjecture is not settled by these data: the fit to total energies gives d = 0.06 Ha, well below 0.17 Ha, and Zn and Yb have positive residuals in spite of a similar exchange shortfall.

**10. Limits of validity**

The law describes nonrelativistic HF energies, so it omits correlation by definition. Core electrons move at speeds of order Z atomic units against a speed of light of roughly 140, so the hydrogenic levels behind the Scott term, and with them the true total energy, differ from those used here. This already matters for Mo: the first-order one-electron mass-velocity and Darwin terms on the HF orbitals add about −68 Ha, ten times the residual of section 9. For positive ions μ < 0 and V + μ = Zφ/r, with φ vanishing at a finite x0 where −x0 φ′(x0) = 1 − N/Z. B and M2 then depend on N/Z, and the energy gains a boundary term, E_TF = −(3/7)(Z²/b)[B − (1 − N/Z)²/x0]. The derivation of cx assumed an unpolarized gas, which holds at leading order when the number of unpaired electrons is small against Z. Finally, the law is a smooth function of Z with an absolute error of several hartree for Mo, so it carries no information on valence energy differences.

Values computed for the example and the checks

```
B inward = 1.58807102, B shooting = 1.58807102
b0 = 0.885341 bohr, M2 = 0.615435
c0 = 0.768745 Ha, cx = 0.220827 Ha
ck = 0.049073 Ha, cx+ck = 0.269900 Ha
TF quadrature Z=100: T,Vne,U /Z^(7/3) = 0.768745 -1.793739 0.256248 Ha
TF quadrature Z=100: N = 100.00000, libxc Ex/Z^(5/3) = -0.220827 Ha
int j1^2/y dy = 0.25000000; gas p=1.3 1/bohr: ex = -0.310352 Ha/electron
Coulomb nu=20.3: phase-space Omega/Z^2 = -13.533333 Ha
nu 20..21: mean remainder = 0.500000 Ha, max dev = 0.00821 Ha
quartic beta=0.1 1/Ha: rel. correction exact -2.6663e-03, formula -2.6720e-03
TF levels Z=1000: sum -4.6298904e+06 Ha, Scott 0.49998 Ha, ck 0.04923 Ha
TF levels Z=3000: sum -6.2054300e+07 Ha, Scott 0.49996 Ha, ck 0.04961 Ha
TF levels Z=10000: sum -1.0543727e+09 Ha, Scott 0.49996 Ha, ck 0.04996 Ha
spdf shells: exchange grid -8.65181698 Ha, Gaussian -8.65181698 Ha
Ne RHF: grid -128.547098 Ha, 22s14p Gaussian -128.547086 Ha
largest virial deviation |E/T + 1| over 15 atoms = 2.4e-08
atom Z  E_HF  law  err(%)  (E-law)/Z^(4/3)  Ex_HF  Ex_Dirac[n_HF]  (Ha)
Ne 10 -128.5471 -128.15 -0.310 -0.0185 -12.108 -11.033
Mg 12 -199.6146 -198.41 -0.601 -0.0437 -15.994 -14.612
Ar 18 -526.8175 -524.12 -0.511 -0.0571 -30.185 -27.863
Ca 20 -676.7582 -674.45 -0.341 -0.0425 -35.211 -32.591
Zn 30 -1777.8481 -1777.98 0.007 0.0014 -69.641 -65.641
Kr 36 -2752.0550 -2747.62 -0.161 -0.0373 -93.856 -88.624
Sr 38 -3131.5457 -3125.95 -0.179 -0.0438 -101.950 -96.362
Cd 48 -5465.1331 -5456.04 -0.166 -0.0522 -148.914 -141.541
Xe 54 -7232.1384 -7223.17 -0.124 -0.0439 -179.097 -170.565
Ba 56 -7883.5438 -7876.56 -0.089 -0.0326 -189.100 -180.241
Yb 70 -13391.4562 -13395.17 0.028 0.0129 -276.214 -265.554
Hg 80 -18408.9915 -18400.39 -0.047 -0.0250 -345.304 -332.140
Rn 86 -21866.7722 -21850.68 -0.074 -0.0424 -387.504 -372.980
Ra 88 -23094.3037 -23077.33 -0.073 -0.0434 -401.415 -386.511
Og 118 -46324.3558 -46305.94 -0.040 -0.0318 -645.855 -624.921
free fit all: -0.7660 0.4859 -0.2657 Ha, std err 0.0035 0.0224 0.0337
free fit Z>=36: -0.7724 0.5342 -0.3562 Ha, std err 0.0067 0.0530 0.1035
two terms fixed, c only: c = 0.2800 +- 0.0017 Ha
two terms fixed, c and d: c = 0.2747 +- 0.0033, d = 0.055 +- 0.031 Ha
HF exchange fit: a = 0.2215 +- 0.0012, d = 0.170 +- 0.011 Ha
Dirac on n_HF fit: a = 0.2173 +- 0.0015, d = 0.076 +- 0.013 Ha
Ex_HF/Ex_Dirac Ne..Og: 1.0974 1.0833 1.0590 1.0500 1.0389 1.0335
Ne: dE/dlam = -12.1082 Ha, E'' = -1.0650 Ha, E''/Z = -0.1065 Ha, E''/Ex = 0.0880
Xe: dE/dlam = -179.0969 Ha, E'' = -4.1364 Ha, E''/Z = -0.0766 Ha, E''/Ex = 0.0231
Mo Z=42: Z^(1/3) = 3.476027, Z^(5/3) = 507.4760, Z^(7/3) = 6131.711
Mo TF term = -4713.723 Ha, Scott term = 882.000 Ha
Mo exchange term = -112.065 Ha = -3049.4 eV
Mo ck term = -24.903 Ha, full Z^(5/3) term = -136.968 Ha
Mo law = -3968.691 Ha = -107994 eV
Mo UHF = -3975.5530 Ha = -108180 eV
Mo E-law = -6.862 Ha, -0.173 %, /Z^(4/3) = -0.0470 Ha
Mo error TF only 18.57 %, TF+Scott -3.62 %
Mo Ex_HF = -119.924 Ha = -3263.3 eV, Dirac on n_HF = -113.650 Ha
Mo Ex_HF + cx Z^(5/3) = -7.859 Ha, per Z = -0.1871 Ha
```
